# On-Axis Magnetic Null of a Two-Loop Unbalanced Magnetron: verification in Python

```python
"""Axial magnetic null of an unbalanced magnetron.
Two thin coaxial loops lie in the plane z=0: inner radius a, moment m1;
outer radius b, moment -q*m1. Claim: a null at finite z>0 exists on the
axis only for 1 < q < (b/a)**3, at
    z0**2 = (b**2 - q**(2/3)*a**2) / (q**(2/3) - 1).
Direct Biot-Savart sums test this claim. Internal units are SI.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq, minimize_scalar

mm, mT = 1e-3, 1e-3
a, b, face = 15*mm, 35*mm, 10*mm
q, current_in = 1.5, 4000.0
m1 = current_in*np.pi*a**2
current_out = q*m1/(np.pi*b**2)


def loop_field(radius, moment, r, z, n=2000):
    """Biot-Savart sum: (Br, Bz) at distance r from the axis, height z."""
    r, z = np.broadcast_arrays(np.asarray(r, float), np.asarray(z, float))
    phi = 2*np.pi*np.arange(n)/n
    dl = radius*np.stack([-np.sin(phi), np.cos(phi), 0*phi], -1)*2*np.pi/n
    source = radius*np.stack([np.cos(phi), np.sin(phi), 0*phi], -1)
    point = np.stack([r, 0*r, z], -1)
    sep = point[..., None, :] - source
    dist = np.linalg.norm(sep, axis=-1)
    total = (np.cross(dl, sep)/dist[..., None]**3).sum(axis=-2)
    total = total*sc.mu_0*moment/(4*np.pi*np.pi*radius**2)
    return total[..., 0], total[..., 2]


def net_field(ratio, r, z):
    inner = loop_field(a, m1, r, z)
    outer = loop_field(b, -ratio*m1, r, z)
    return inner[0] + outer[0], inner[1] + outer[1]


def bz(ratio, r, z):
    return float(net_field(ratio, r, z)[1])


def axis_loop(radius, current, z):
    return sc.mu_0*current*radius**2/(2*(radius**2 + z**2)**1.5)


def null_height(ratio):
    k = ratio**(2/3)
    return np.sqrt((b**2 - k*a**2)/(k - 1))


# Axial law in atomic units, against the direct sum
pc = sc.physical_constants
bohr = pc["Bohr radius"][0]
moment_unit = pc["atomic unit of mag. dipole mom."][0]
field_unit = pc["atomic unit of mag. flux density"][0]
for height in (0.0, 12*mm, 80*mm):
    law = 2*sc.alpha**2*(m1/moment_unit)/((a**2 + height**2)/bohr**2)**1.5
    direct = float(loop_field(a, m1, 0, height)[1])
    assert abs(law*field_unit/direct - 1) < 1e-7
    assert abs(axis_loop(a, current_in, height)/direct - 1) < 1e-7

# Existence range and uniqueness, from a scan of directly summed fields
limit = (b/a)**3
heights = np.geomspace(0.1*mm, 5.0, 400)
inner_scan = loop_field(a, m1, 0, heights)[1]
outer_scan = loop_field(b, m1, 0, heights)[1]
assert np.all(np.diff(inner_scan/outer_scan) < 0)
cases = [(0.5, 0), (0.98, 0), (1.02, 1), (q, 1), (5.0, 1),
         (0.98*limit, 1), (1.02*limit, 0), (30.0, 0)]
for ratio, expected in cases:
    signs = np.sign(inner_scan - ratio*outer_scan)
    assert np.count_nonzero(np.diff(signs)) == expected
    if expected:
        root = brentq(lambda z: bz(ratio, 0, z), 0.1*mm, 5.0)
        assert abs(root/null_height(ratio) - 1) < 1e-7
z0 = null_height(q)

# Largest ratio that leaves the null in front of the target face
face_limit = ((b**2 + face**2)/(a**2 + face**2))**1.5
for factor, in_front in ((0.99, True), (1.01, False)):
    root = brentq(lambda z: bz(factor*face_limit, 0, z), 0.1*mm, 5.0)
    assert (root > face) == in_front

# Slope at the null, radial field beside it, merger at the upper limit
b_inner = axis_loop(a, current_in, z0)
slope = -3*z0*b_inner*(b**2 - a**2)/((a**2 + z0**2)*(b**2 + z0**2))
step = 0.05*mm
difference = (bz(q, 0, z0 + step) - bz(q, 0, z0 - step))/(2*step)
assert abs(difference/slope - 1) < 1e-4
radial = float(net_field(q, 0.1*mm, z0)[0])
assert abs(radial/(-slope*0.1*mm/2) - 1) < 1e-3
growth = bz(limit, 0, 0.4*mm)/bz(limit, 0, 0.2*mm)
assert abs(growth - 4) < 0.02  # next term is of relative order (z/a)^2

# Peak of the reversed field beyond the null
p = q**0.4
z_peak = np.sqrt((b**2 - p*a**2)/(p - 1))
search = minimize_scalar(lambda z: bz(q, 0, z)/mT, bounds=(z0, 4*z0),
                         method="bounded", options={"xatol": 1e-8})
assert abs(search.x/z_peak - 1) < 1e-4
b_peak = bz(q, 0, z_peak)

# Outside the range: ring nulls in the loop plane
q_low, q_high = 0.8, 14.0
assert q_low < 1 and q_high > limit
ring_low = brentq(lambda r: bz(q_low, r, 0), 1.02*b, 20*b)
ring_high = brentq(lambda r: bz(q_high, r, 0), 0, 0.98*a)
for ratio, radius in ((q_low, ring_low), (q_high, ring_high)):
    assert abs(float(net_field(ratio, radius, 0)[0])) < 1e-12

# Racetrack: the field is parallel to the target where Bz vanishes
r_track = brentq(lambda r: bz(q, r, face), 0.3*a, 0.97*b)
b_track = abs(float(net_field(q, r_track, face)[0]))


# Outer ring magnet: a ring of axial dipoles in place of one coil
def dipole_ring(moment, z):
    shape = (2*z**2 - b**2)/(b**2 + z**2)**2.5
    return sc.mu_0*moment*shape/(4*np.pi)


half_width = 0.1*mm
ring_current = m1/(4*np.pi*b*half_width)
for height in (5*mm, 60*mm):
    pair = 0.0
    for sign in (1, -1):
        radius = b + sign*half_width
        moment = sign*ring_current*np.pi*radius**2
        pair += float(loop_field(radius, moment, 0, height)[1])
    assert abs(pair/dipole_ring(m1, height) - 1) < 1e-4


def magnet_axis(ratio, z):
    return axis_loop(a, current_in, z) - dipole_ring(ratio*m1, z)


for ratio, expected in ((0.5, 0), (0.98, 0), (1.05, 1), (20.0, 1), (200.0, 1)):
    signs = np.sign(magnet_axis(ratio, heights))
    assert np.count_nonzero(np.diff(signs)) == expected
z_magnet = brentq(lambda z: magnet_axis(q, z), b/np.sqrt(2), 5.0)
z_magnet_20 = brentq(lambda z: magnet_axis(20.0, z), b/np.sqrt(2), 5.0)

# Finite disc magnet and coil, with the same total currents
remanence, coil_side = 1.2, 10*mm
disc_height = current_in*sc.mu_0/remanence
nodes, weights = np.polynomial.legendre.leggauss(12)
weights = weights/2


def thick_field(z):
    disc = np.sum(weights*axis_loop(a, current_in, z - nodes*disc_height/2))
    radii = b + nodes[:, None]*coil_side/2
    levels = z - nodes[None, :]*coil_side/2
    coil = axis_loop(radii, current_out, levels)
    return disc - np.sum(weights[:, None]*weights[None, :]*coil)


z_thick = brentq(thick_field, face, 5*z0)

# Ideal infinite iron plate behind the loops: images of the same sense
plate = 6*mm
near = float(loop_field(a, m1, 20*mm, plate)[0])
image = float(loop_field(a, m1, 20*mm, -plate)[0])
assert abs(near + image) < 1e-9*abs(near)  # no tangential field on the iron


def plate_field(z):
    return bz(q, 0, z) + bz(q, 0, z + 2*plate)


z_plate = brentq(plate_field, face, 2*z0)
assert z0 - 2*plate < z_plate < z0

# Magnet heating, stray field and plasma drift current
heating, loss_per_kelvin = 40.0, 1e-3
q_hot = q/(1 - heating*loss_per_kelvin)
z_hot = null_height(q_hot)
stray = 0.05*mT
z_stray = brentq(lambda z: bz(q, 0, z) + stray, z0, z_peak)
drift_current, drift_height = 3.0, face + 3*mm
drift_field = axis_loop(r_track, drift_current, z0 - drift_height)
drift_shift = drift_field/abs(slope)

# Where an electron's gyroradius equals its distance from the null
energy_ev = 5.0
rigidity = np.sqrt(2*sc.m_e*energy_ev*sc.e)/sc.e
s_free = brentq(lambda s: bz(q, 0, z0 - s)*s - rigidity, 0.1*mm, z0 - face)
s_linear = np.sqrt(rigidity/abs(slope))
gyro_peak = rigidity/abs(b_peak)
pressure, gas_temperature, section = 5e-3, 300.0, 5.0
density = pressure*sc.torr/(sc.k*gas_temperature)
free_path = 1/(density*section*sc.angstrom**2)


def show(label, value, unit="", digits=2):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Inner loop radius a", a/mm, "mm", 1)
show("Outer loop radius b", b/mm, "mm", 1)
show("Target face height above loop plane", face/mm, "mm", 1)
show("Inner current", current_in, "A", 0)
show("Outer current", current_out, "A", 0)
show("Inner moment", m1, "A m^2", 3)
show("Moment ratio q", q)
show("Upper limit of q, (b/a)^3", limit, "", 3)
show("Lower limit of I2/I1", (a/b)**2, "", 4)
show("Upper limit of I2/I1", b/a, "", 4)
show("Example I2/I1", current_out/current_in, "", 4)
show("Upper limit of q for null before target", face_limit, "", 3)
show("q^(2/3)", q**(2/3), "", 4)
show("Null height z0 above loop plane", z0/mm, "mm")
print(f"Null height z0 converted: {z0/sc.angstrom:.3e} angstrom")
show("Null distance from target face", (z0 - face)/mm, "mm")
show("Inner-loop field at null", b_inner/mT, "mT", 3)
show("Axial slope at null", slope, "mT/mm", 4)
show("Height of reversed-field peak", z_peak/mm, "mm")
show("Field at reversed peak", b_peak/mT, "mT", 3)
show("Racetrack radius at target", r_track/mm, "mm")
show("Parallel field at racetrack", b_track/mT, "mT")
show("Low ratio outside range", q_low)
show("Ring-null radius at low ratio", ring_low/mm, "mm")
show("High ratio outside range", q_high)
show("Ring-null radius at high ratio", ring_high/mm, "mm")
show("Ring magnet: null height at example q", z_magnet/mm, "mm")
show("Ring magnet: null height at q = 20", z_magnet_20/mm, "mm")
show("Ring magnet: lowest height b/sqrt(2)", b/np.sqrt(2)/mm, "mm")
show("Rough disc remanence", remanence, "T", 1)
show("Disc thickness", disc_height/mm, "mm")
show("Coil section side", coil_side/mm, "mm", 1)
show("Coil current density", current_out/(coil_side/mm)**2, "A/mm^2", 1)
show("Null shift, finite sections", (z_thick - z0)/mm, "mm")
show("Iron plate depth below loop plane", plate/mm, "mm", 1)
show("Null shift, ideal iron plate", (z_plate - z0)/mm, "mm")
show("Magnet heating", heating, "K", 0)
show("Rough remanence loss per kelvin", 100*loss_per_kelvin, "%", 1)
show("Moment ratio with hot magnet", q_hot, "", 4)
show("Null shift, hot magnet", (z_hot - z0)/mm, "mm")
show("Rough stray axial field", stray/mT, "mT")
show("Null shift, stray field", (z_stray - z0)/mm, "mm")
show("Rough plasma drift current", drift_current, "A", 1)
show("Drift-current height above loop plane", drift_height/mm, "mm", 1)
show("Size of null shift, drift current", drift_shift/mm, "mm")
show("Electron energy", energy_ev, "eV", 1)
show("Unmagnetised distance, target side", s_free/mm, "mm")
show("Same distance from linear field", s_linear/mm, "mm")
show("Electron gyroradius at reversed peak", gyro_peak/mm, "mm", 1)
show("Argon pressure", pressure, "Torr", 3)
show("Gas temperature", gas_temperature, "K", 0)
show("Rough electron-argon cross section", section, "angstrom^2", 1)
show("Electron mean free path", free_path/mm, "mm", 0)
print("success")
```

Running it gives:

```
Inner loop radius a: 15.0 mm
Outer loop radius b: 35.0 mm
Target face height above loop plane: 10.0 mm
Inner current: 4000 A
Outer current: 1102 A
Inner moment: 2.827 A m^2
Moment ratio q: 1.50
Upper limit of q, (b/a)^3: 12.704
Lower limit of I2/I1: 0.1837
Upper limit of I2/I1: 2.3333
Example I2/I1: 0.2755
Upper limit of q for null before target: 8.232
q^(2/3): 1.3104
Null height z0 above loop plane: 54.74 mm
Null height z0 converted: 5.474e+08 angstrom
Null distance from target face: 44.74 mm
Inner-loop field at null: 3.092 mT
Axial slope at null: -0.0373 mT/mm
Height of reversed-field peak: 73.85 mm
Field at reversed peak: -0.233 mT
Racetrack radius at target: 17.23 mm
Parallel field at racetrack: 48.56 mT
Low ratio outside range: 0.80
Ring-null radius at low ratio: 75.86 mm
High ratio outside range: 14.00
Ring-null radius at high ratio: 5.68 mm
Ring magnet: null height at example q: 88.13 mm
Ring magnet: null height at q = 20: 29.81 mm
Ring magnet: lowest height b/sqrt(2): 24.75 mm
Rough disc remanence: 1.2 T
Disc thickness: 4.19 mm
Coil section side: 10.0 mm
Coil current density: 11.0 A/mm^2
Null shift, finite sections: -0.11 mm
Iron plate depth below loop plane: 6.0 mm
Null shift, ideal iron plate: -3.80 mm
Magnet heating: 40 K
Rough remanence loss per kelvin: 0.1 %
Moment ratio with hot magnet: 1.5625
Null shift, hot magnet: -3.16 mm
Rough stray axial field: 0.05 mT
Null shift, stray field: 1.47 mm
Rough plasma drift current: 3.0 A
Drift-current height above loop plane: 13.0 mm
Size of null shift, drift current: 0.16 mm
Electron energy: 5.0 eV
Unmagnetised distance, target side: 10.00 mm
Same distance from linear field: 14.21 mm
Electron gyroradius at reversed peak: 32.4 mm
Argon pressure: 0.005 Torr
Gas temperature: 300 K
Rough electron-argon cross section: 5.0 angstrom^2
Electron mean free path: 124 mm
success
```
